**Fowler's quadratic law for internal photoemission: numerical tests**

For a free-electron metal at zero temperature, the program tests the yield per excited arriving electron, $Y=(m^*/m)(h\nu-\phi)^2/[h\nu(2E_F-h\nu)]$. Here $E_F$ is the Fermi energy above the metal band bottom, $\phi$ the barrier top above the Fermi level, $h\nu$ the photon energy, and $m$ and $m^*$ the electron masses in metal and semiconductor. Explicit sums over occupied states are asserted to agree with the emitted and excitable fluxes within 0.5 %; the largest deviation printed is 0.07 %. Further assertions compare the isotropic yield with an angular sum, the thermal formula with a double integral, and the abrupt-step threshold law with a two-dimensional quadrature. The layered image-barrier transmission is compared with direct integration of the wave equation at one energy, and the transit time with a classical trajectory. The output gives a yield of 0.00205 at 1.2 eV for a 0.90 eV barrier. It also shows apparent exponents at 0.3 eV excess energy of 2.18 for an image barrier, 2.33 for an abrupt step and 2.99 for a collision model that counts losses only up to the barrier top.

## Numerical verification

```python
"""
Internal photoemission from a free-electron metal at T = 0.
Result under test: with conserved transverse momentum, equal excitation
probability per arriving electron and unit transmission above the barrier,
    Y = g * D**2 / (hv * (2*EF - hv)),   D = hv - phi,   g = m*/m.
EF  : Fermi energy above the metal band bottom (eV)
phi : barrier top above the Fermi level (eV);  hv : photon energy (eV)
m, m* : electron mass in metal (free mass) and in semiconductor
w   : normal kinetic energy left at the barrier top (eV)
"area" : integral over normal and transverse energy (eV^2), which is the
flux multiplied by 2 pi^2 hbar^3 / m.
Lengths are in nm, times in fs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.special import spence, expit

H = sc.hbar**2 / (sc.m_e * sc.e) * 1e18        # hbar^2/m in eV nm^2
HBAR = sc.hbar / sc.e * 1e15                   # eV fs
EF, PHI, G = 7.0, 0.9, 0.35
B = EF + PHI
TEMP = 300.0
KT = sc.k * TEMP / sc.e
FIELD_MV_CM, EPS, MOBILITY = 0.2, 4.0, 10.0
FIELD = FIELD_MV_CM * 0.1                      # eV/nm for one electron
IMAGE = sc.e / (16 * np.pi * sc.epsilon_0 * EPS) * 1e9   # eV nm


def ideal_area(d, g=G):
    return g * d**2 / 2


def excited_area(hv):
    return hv * (2 * EF - hv) / 2


def ideal_yield(hv):
    return G * (hv - PHI)**2 / (hv * (2 * EF - hv))


# ---- explicit sums over occupied k-states ------------------------------
def k_sum(ez_low, ez_high, epar_high, accept, flux=True, n_par=80, n_z=1000):
    """Sum over occupied states moving to the interface; returns an area.

    The normal mesh is the finer one, because a boundary of constant normal
    momentum lies parallel to the mesh planes and its error does not average.
    """
    k_lo, k_hi = np.sqrt(2 * ez_low / H), np.sqrt(2 * ez_high / H)
    k_par = np.sqrt(2 * epar_high / H)
    kz = k_lo + (k_hi - k_lo) * (np.arange(n_z) + 0.5) / n_z
    kx = k_par * (np.arange(n_par) + 0.5) / n_par
    epar = H * (kx[:, None]**2 + kx[None, :]**2) / 2
    total = epar[:, :, None] + H * kz**2 / 2
    keep = (total <= EF) & accept(total, epar[:, :, None])
    weight = H * kz if flux else np.ones(n_z)  # hbar*v_z, or plain density
    cell = 4 * (k_par / n_par)**2 * (k_hi - k_lo) / n_z
    value = 2 / (2 * np.pi)**3 * cell * np.sum(keep.sum(axis=(0, 1)) * weight)
    return value * 2 * np.pi**2 * H


def emitted_k_sum(d, g, flux=True):
    def accept(total, epar):
        return total + PHI + d - epar / g >= B
    return k_sum(EF - 1.3 * d * max(1, g), EF + 0.1 * d, 1.3 * d * g,
                 accept, flux)


worst_k = 0.0
for g_test in (0.35, 1.0, 2.0):
    for d_test in (0.2, 0.5):
        ratio = emitted_k_sum(d_test, g_test) / ideal_area(d_test, g_test)
        worst_k = max(worst_k, abs(ratio - 1))
assert worst_k < 5e-3                          # finite k mesh
excited_ratio = k_sum(0.0, EF, EF, lambda e, p: e + 1.2 > EF) \
    / excited_area(1.2)
assert abs(excited_ratio - 1) < 5e-3           # finite k mesh
density_exponent = np.log2(emitted_k_sum(0.2, G, False)
                           / emitted_k_sum(0.1, G, False))
assert abs(density_exponent - 2) < 0.03        # correction of order D/EF


# ---- isotropic motion after excitation ---------------------------------
def isotropic_yield(hv):
    d = hv - PHI
    return G / hv * (d - B * np.log1p(d / B))


def isotropic_by_angles(hv, n=1500):
    d = hv - PHI
    energy = B + d * (np.arange(n) + 0.5)[:, None] / n
    theta = 0.3 * (np.arange(n) + 0.5) / n
    escapes = energy - energy * np.sin(theta)**2 / G >= B
    weight = 2 * np.sin(theta) * np.cos(theta) * 0.3 / n
    return np.sum(escapes * weight) * d / n / hv


for hv_test in (1.1, 1.4):
    assert abs(isotropic_by_angles(hv_test) / isotropic_yield(hv_test) - 1) \
        < 3e-3
d_small = 1e-3
leading = G * d_small**2 / (2 * B * (PHI + d_small))
assert abs(isotropic_yield(PHI + d_small) / leading - 1) < 1e-3


# ---- finite temperature -------------------------------------------------
def thermal_area(d):
    return G * (d**2 / 2 + np.pi**2 * KT**2 / 6
                + KT**2 * spence(1 + np.exp(-d / KT)))


for d_test in (0.03, 0.2):
    direct = dblquad(lambda s, p: expit(-s / KT), 0, G * (d_test + 40 * KT),
                     lambda p: p / G - d_test, lambda p: 40 * KT,
                     epsabs=1e-10, epsrel=1e-8)[0]
    assert abs(direct / thermal_area(d_test) - 1) < 1e-5
hot_excited = quad(lambda e: e * expit((EF - e) / KT)
                   * expit((e + 1.2 - EF) / KT), 0, EF + 1.0,
                   points=[EF - 1.2, EF], limit=400, epsabs=1e-10)[0]
assert abs(hot_excited / excited_area(1.2) - 1) < 1e-6


# ---- transmission through an abrupt step and an image-force barrier ----
X_TOP = np.sqrt(IMAGE / FIELD)
LOWERING = 2 * np.sqrt(IMAGE * FIELD)
X_END = 40.0
X_START = 2 * IMAGE / (B + LOWERING
                       + np.sqrt((B + LOWERING)**2 - 4 * FIELD * IMAGE))


def potential(x):                              # measured from barrier top
    return LOWERING - FIELD * x - IMAGE / x


def from_log_derivative(w, y):
    k_metal = np.sqrt(2 * (w + B) / H)
    return 1 - np.abs((1j * k_metal - y) / (1j * k_metal + y))**2


def image_transmission(w, layers=3000):
    edges = np.geomspace(X_START, X_END, layers + 1)
    y = 1j * np.sqrt(2 * G * (w - potential(X_END)) / H) / G
    for left, right in zip(edges[-2::-1], edges[:0:-1]):
        v = potential(np.sqrt(left * right))
        k = np.sqrt(2 * G * (w - v) / H + 1e-14j)
        s, c, q = np.sin(k * (right - left)), np.cos(k * (right - left)), k / G
        y = (q * s + y * c) / (c - y * s / q)
    return from_log_derivative(w, y)


def step_transmission(w, metal_energy):
    v1, v2 = np.sqrt(metal_energy), np.sqrt(w / G)
    return 4 * v1 * v2 / (v1 + v2)**2


w_test = 0.2
y_step = 1j * np.sqrt(2 * G * w_test / H) / G
assert abs(from_log_derivative(w_test, y_step)
           - step_transmission(w_test, w_test + B)) < 1e-12
k_end = np.sqrt(2 * G * (w_test - potential(X_END)) / H)
wave = solve_ivp(lambda x, f: [G * f[1],
                               -2 * (w_test - potential(x)) / H * f[0]],
                 (X_END, X_START), np.array([1.0, 1j * k_end / G]),
                 rtol=1e-8, atol=1e-10).y[:, -1]
t_wave = from_log_derivative(w_test, wave[1] / wave[0])
t_layers = image_transmission(np.array([w_test]))[0]
assert abs(t_wave / t_layers - 1) < 5e-3       # finite layer thickness

DW = 5e-4
W = -0.25 + DW * (np.arange(1800) + 0.5)
T_IMAGE = image_transmission(W)
T_STEP = np.where(W > 0, step_transmission(np.maximum(W, 1e-12), W + B), 0.0)


def weighted_area(d, t):
    return G * np.sum(np.maximum(d - W, 0) * t) * DW


def step_area_2d(d, n=50):
    """Full double integral, metal normal energy kept for every state."""
    node, weight = np.polynomial.legendre.leggauss(n)
    node, weight = (node + 1) / 2, weight / 2
    a, b = node[:, None], node[None, :]        # square-root end points removed
    epar = G * d * (1 - a**2)
    eps = d * a**2 * (1 - b**2)
    w = d * a**2 * b**2
    jac = G * d * 2 * a * d * a**2 * 2 * b
    t = step_transmission(w, B + d - eps - epar)
    return np.sum(weight[:, None] * weight[None, :] * jac * t)


assert abs(weighted_area(0.3, T_STEP) / step_area_2d(0.3) - 1) < 0.03
d_tiny = 1e-6
step_law = G * 16 / 15 / np.sqrt(G * B) * d_tiny**2.5
assert abs(step_area_2d(d_tiny) / step_law - 1) < 5e-3


# ---- collisions between interface and barrier top ----------------------
TAU = MOBILITY * 1e-4 * G * sc.m_e / sc.e * 1e15     # fs


def transit_time(w, n=500):
    u = (np.arange(n) + 0.5) / n
    x = X_TOP * u**2
    speed = np.sqrt(2 * H / G * (np.asarray(w)[..., None]
                                 - potential(x))) / HBAR
    return np.sum(2 * X_TOP * u / n / speed, axis=-1)


def reach_metal(t, z):
    return z[0] - 0.005


reach_metal.terminal = True
path = solve_ivp(lambda t, z: [z[1], (FIELD - IMAGE / z[0]**2)
                               * H / (G * HBAR**2)],
                 (0, 100), [X_TOP, -np.sqrt(2 * w_test * H / G) / HBAR],
                 events=reach_metal, rtol=1e-9, atol=1e-11)
assert abs(path.t_events[0][0] / transit_time(w_test) - 1) < 0.01
T_FREE = np.where(W > 0, np.exp(-transit_time(np.maximum(W, DW / 2)) / TAU), 0)


# ---- apparent exponents and barriers from straight-line fits -----------
def exponent(area, d=0.3):
    return np.log(area(1.1 * d) / area(0.9 * d)) / np.log(1.1 / 0.9)


PHOTONS = np.array([1.1, 1.2, 1.3, 1.4, 1.5])


def fitted_barrier(area, power=1):
    y = np.array([area(h - PHI) / excited_area(h) for h in PHOTONS])
    slope, offset = np.polyfit(PHOTONS, np.sqrt(y * PHOTONS**power), 1)
    return -offset / slope


cases = [("ideal", ideal_area),
         ("300 K", thermal_area),
         ("image barrier", lambda d: weighted_area(d, T_IMAGE)),
         ("abrupt step", lambda d: weighted_area(d, T_STEP)),
         ("collision loss", lambda d: weighted_area(d, T_FREE))]
powers = {name: exponent(area) for name, area in cases}
assert 2.0 < powers["abrupt step"] < 2.5
assert powers["image barrier"] < powers["abrupt step"]
assert powers["collision loss"] > 2.0

print(f"Fermi energy {EF:.1f} eV, barrier {PHI:.2f} eV, m*/m {G:.2f}")
print(f"field {FIELD_MV_CM:.1f} MV/cm, permittivity {EPS:.1f}")
print(f"mobility {MOBILITY:.0f} cm2/Vs, T {TEMP:.0f} K, kT {KT*1e3:.2f} meV")
print(f"k-sum vs emitted flux, worst deviation {worst_k:.1e}")
print(f"k-sum vs excited flux, deviation {abs(excited_ratio-1):.1e}")
print(f"exponent with density weight, 0.1-0.2 eV: {density_exponent:.3f}")
print("photon eV | yield T=0 | yield 300 K | isotropic T=0")
for h in PHOTONS:
    print(f"{h:.1f} | {ideal_yield(h):.3e} | "
          f"{thermal_area(h-PHI)/excited_area(h):.3e} | "
          f"{isotropic_yield(h):.3e}")
print(f"emitted area at 1.2 eV: {ideal_area(1.2-PHI):.5f} eV^2")
print(f"excited area at 1.2 eV: {excited_area(1.2):.3f} eV^2")
print("case | exponent at D=0.3 eV | fitted barrier eV (root of Y*hv)")
for name, area in cases:
    print(f"{name} | {powers[name]:.3f} | {fitted_barrier(area):.4f}")
print(f"ideal, fit to root of Y alone: {fitted_barrier(ideal_area, 0):.4f} eV")
print(f"image lowering {LOWERING*1e3:.1f} meV, top at {X_TOP:.2f} nm")
for w_show in (0.05, 0.1, 0.3, 0.5):
    i = np.argmin(abs(W - w_show))
    print(f"w={w_show:.2f} eV: t image {T_IMAGE[i]:.3f}, "
          f"step {T_STEP[i]:.3f}, collision-free {T_FREE[i]:.4f}")
below = weighted_area(0.3, np.where(W < 0, T_IMAGE, 0))
print(f"tunnelling share at D=0.3 eV: "
      f"{100*below/weighted_area(0.3, T_IMAGE):.2f} %")
for name, t in (("image", T_IMAGE), ("step", T_STEP), ("collision", T_FREE)):
    print(f"yield / ideal at D=0.3 eV, {name}: "
          f"{weighted_area(0.3, t)/ideal_area(0.3):.4f}")
print(f"collision time {TAU:.2f} fs")
print(f"transit time to top at w=0.2 eV: {transit_time(w_test):.2f} fs")
print("all tests passed")
```

Running it gives:

```
Fermi energy 7.0 eV, barrier 0.90 eV, m*/m 0.35
field 0.2 MV/cm, permittivity 4.0
mobility 10 cm2/Vs, T 300 K, kT 25.85 meV
k-sum vs emitted flux, worst deviation 6.9e-04
k-sum vs excited flux, deviation 5.1e-05
exponent with density weight, 0.1-0.2 eV: 2.005
photon eV | yield T=0 | yield 300 K | isotropic T=0
1.1 | 9.866e-04 | 1.041e-03 | 7.922e-04
1.2 | 2.051e-03 | 2.101e-03 | 1.620e-03
1.3 | 3.392e-03 | 3.438e-03 | 2.638e-03
1.4 | 4.960e-03 | 5.004e-03 | 3.796e-03
1.5 | 6.720e-03 | 6.761e-03 | 5.062e-03
emitted area at 1.2 eV: 0.01575 eV^2
excited area at 1.2 eV: 7.680 eV^2
case | exponent at D=0.3 eV | fitted barrier eV (root of Y*hv)
ideal | 2.000 | 0.9054
300 K | 1.952 | 0.8990
image barrier | 2.179 | 0.9322
abrupt step | 2.334 | 0.9528
collision loss | 2.993 | 1.0146
ideal, fit to root of Y alone: 0.8449 eV
image lowering 84.9 meV, top at 2.12 nm
w=0.05 eV: t image 0.656, step 0.416, collision-free 0.0279
w=0.10 eV: t image 0.747, step 0.534, collision-free 0.0641
w=0.30 eV: t image 0.852, step 0.738, collision-free 0.1755
w=0.50 eV: t image 0.898, step 0.827, collision-free 0.2496
tunnelling share at D=0.3 eV: 1.99 %
yield / ideal at D=0.3 eV, image: 0.6795
yield / ideal at D=0.3 eV, step: 0.4852
yield / ideal at D=0.3 eV, collision: 0.0618
collision time 1.99 fs
transit time to top at w=0.2 eV: 4.12 fs
all tests passed
```
